# Polar Catastrophe in LaAlO3 on SrTiO3: Critical Thickness and First Corrections: verification in Python

```python
"""Capacitor estimate of the critical thickness of LaAlO3 on SrTiO3.

Result under test: N_c = 2 eps0 eps_r a^2 Delta / (e^2 c), and above it
n = (1/2)(1 - N_c/N) electrons per in-plane cell move to the interface.
a: in-plane lattice constant; c: film cell height; eps_r: film permittivity;
Delta: SrTiO3 conduction edge minus LaAlO3 valence edge at the interface;
N: film thickness in cells; n: transferred electrons per in-plane cell.
Internal units are nm, eV, V and electrons per in-plane cell.
Material parameters are rough typical values.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros

e = const.e
a, c = 0.3905, 0.375
eps_r, Delta = 24.0, 3.2
temperature = 300.0
mass_e, mass_h = 0.7, 1.0          # in-plane masses / electron mass
mass_z, eps_sto = 7.0, 300.0       # SrTiO3 well mass and permittivity
gap_film, mass_tunnel = 5.6, 0.4   # LaAlO3 gap and tunnelling mass
attempt_rate = 1e13                # per second
breakdown = 10.0                   # MV/cm, rough thin-oxide strength

# Field of one electron per cell area in vacuum, V/nm
sheet_field = e / (const.epsilon_0 * (a * 1e-9)**2) * 1e-9
hbar2_2m = const.hbar**2 / (2 * const.m_e) / e * 1e18  # eV nm^2
kB = const.k / e                                       # eV/K


def critical_cells(permittivity, threshold, height):
    return 2 * permittivity * threshold / (sheet_field * height)


polarization = 0.5 * e / (a * 1e-9)**2 * 100           # uC/cm2
field = 0.5 * sheet_field / eps_r                      # V/nm
rise = field * c                                       # eV per cell
t_crit = Delta / field
N_crit = critical_cells(eps_r, Delta, c)
first_cells = math.floor(N_crit) + 1


# Test 1: unscreened potential step from explicit point ions.
def ion_step(cells, half_count, compensated):
    index = np.arange(-half_count, half_count + 1) * a
    x, y = np.meshgrid(index, index)
    ions = []
    for layer in range(cells):
        z_lao, z_alo = (layer + 0.25) * c, (layer + 0.75) * c
        ions.append((-2.0, 0.0, 0.0, z_lao))
        for sx in (-0.5, 0.5):
            for sy in (-0.5, 0.5):
                ions.append((0.75, sx * a, sy * a, z_lao))
        ions.append((3.0, 0.0, 0.0, z_alo))
        for dx, dy in ((0.5, 0), (-0.5, 0), (0, 0.5), (0, -0.5)):
            ions.append((-1.0, dx * a, dy * a, z_alo))
    if compensated:
        ions.append((-0.5, 0.0, 0.0, 0.0))
        ions.append((0.5, 0.0, 0.0, cells * c))
    below, above = -3 * a, cells * c + 3 * a
    total = 0.0
    for charge, dx, dy, z in ions:
        r2 = (x + dx)**2 + (y + dy)**2
        total += charge * np.sum(1 / np.sqrt(r2 + (below - z)**2)
                                 - 1 / np.sqrt(r2 + (above - z)**2))
    return total * e / (4 * math.pi * const.epsilon_0) * 1e9


def infinite_step(cells, compensated):
    # The finite patch has a leading error proportional to 1/width.
    m1, m2 = 100, 200
    w1, w2 = m1 + 0.5, m2 + 0.5
    v1 = ion_step(cells, m1, compensated)
    v2 = ion_step(cells, m2, compensated)
    return (w2 * v2 - w1 * v1) / (w2 - w1)


ion_voltage = infinite_step(4, False)
plate_voltage = 0.5 * sheet_field * 4 * c
compensated_voltage = infinite_step(4, True)
assert abs(ion_voltage / plate_voltage - 1) < 2e-3
assert abs(compensated_voltage) < 2e-3 * plate_voltage


# Test 2: minimize field + polarization energy + transfer cost.
def minimum_energy_state(cells, cost):
    stiffness = sheet_field * cells * c
    chi = eps_r - 1

    def energy(v):
        p, n = v
        net = 0.5 + p - n
        value = stiffness * (net**2 + p**2 / chi) / 2 + cost * n
        grad = np.array([stiffness * (net + p / chi),
                         -stiffness * net + cost])
        return value, grad

    result = minimize(energy, [-0.3, 0.1], jac=True, method="L-BFGS-B",
                      bounds=[(-1, 1), (0, 1)],
                      options={"ftol": 1e-15, "gtol": 1e-9})
    p, n = result.x
    return n, stiffness * (0.5 + p - n)


def simple_transfer(cells, threshold=Delta):
    onset = critical_cells(eps_r, threshold, c)
    return max(0.0, 0.5 * (1 - onset / cells))


for cells in range(1, 13):
    n_min, voltage = minimum_energy_state(cells, Delta)
    assert abs(n_min - simple_transfer(cells)) < 1e-5
    assert abs(voltage - min(cells * rise, Delta)) < 1e-3
found = next(N for N in range(1, 13)
             if minimum_energy_state(N, Delta)[0] > 1e-4)
assert found == first_cells

# A vacancy of cost W supplies two electrons, hence W/2 per electron.
vacancy_cost = 5.0
vacancy_onset = vacancy_cost / (2 * rise)
assert vacancy_onset < N_crit
assert minimum_energy_state(0.98 * vacancy_onset, vacancy_cost / 2)[0] < 1e-5
assert minimum_energy_state(1.02 * vacancy_onset, vacancy_cost / 2)[0] > 5e-3

# Test 3: band filling and temperature, from full Fermi occupations.
g_e = mass_e * a**2 / (2 * math.pi * hbar2_2m)   # states/(eV cell)
g_h = mass_h * a**2 / (2 * math.pi * hbar2_2m)


def thermal_transfer(cells, kelvin):
    kT = kB * kelvin

    def level(n, g):
        u = n / (g * kT)
        return kT * (u + math.log(-math.expm1(-u)))

    def balance(log_n):
        n = math.exp(log_n)
        voltage = cells * rise * (1 - 2 * n)
        return level(n, g_e) + level(n, g_h) + Delta - voltage

    return math.exp(brentq(balance, -200, math.log(0.499)))


def filled_transfer(cells):
    excess = cells * rise - Delta
    return max(0.0, excess / (2 * cells * rise + 1 / g_e + 1 / g_h))


assert thermal_transfer(0.98 * N_crit, 5) < 1e-12
for cells in (1.02 * N_crit, 4, 6, 10):
    assert abs(thermal_transfer(cells, 5) / filled_transfer(cells) - 1) < 0.02
n_filled = filled_transfer(first_cells)
n_300 = thermal_transfer(first_cells, temperature)
n_below = thermal_transfer(first_cells - 1, temperature)
assert n_below < 1e-3 * n_300

# Test 4: ground level of the triangular well in SrTiO3.
well_field = n_300 * sheet_field / eps_sto             # V/nm
kinetic = hbar2_2m / mass_z
well_length = (kinetic / well_field)**(1 / 3)
well_level = -ai_zeros(1)[0][0] * well_field * well_length
points = 1500
step = 15 * well_length / (points + 1)
z = step * np.arange(1, points + 1)
numeric_level = eigh_tridiagonal(
    2 * kinetic / step**2 + well_field * z,
    np.full(points - 1, -kinetic / step**2),
    select="i", select_range=(0, 0))[0][0]
assert abs(numeric_level / well_level - 1) < 1e-3

# Test 5: two-band tunnelling exponent at the critical thickness.
# The level rises linearly from the local valence edge to Delta above it.
theta = math.asin(math.sqrt(Delta / gap_film))
energy_integral = gap_film**1.5 * (theta / 4 - math.sin(4 * theta) / 16)
exponent = (2 * math.sqrt(mass_tunnel / hbar2_2m)
            * energy_integral / field)


def decay(position):
    height = field * position
    return math.sqrt(mass_tunnel / hbar2_2m
                     * height * (1 - height / gap_film))


numeric_exponent = 2 * quad(decay, 0, t_crit)[0]
assert abs(numeric_exponent / exponent - 1) < 1e-6
transmission = math.exp(-exponent)
tunnel_time = 1 / (attempt_rate * transmission)

density_unit = 1e14 / a**2    # cm^-2 for one electron per cell
print(f"In-plane lattice constant a = {a:.4f} nm")
print(f"Film cell height c = {c:.3f} nm")
print(f"Film relative permittivity = {eps_r:.0f}")
print(f"Threshold Delta = {Delta:.1f} eV")
print(f"Built-in polarization P0 = {polarization:.1f} uC/cm2")
print(f"Point-ion step, 4 cells, unscreened = {ion_voltage:.2f} V")
print(f"Plate formula for that step = {plate_voltage:.2f} V")
print(f"Step after half-electron transfer = {abs(compensated_voltage):.3f} V")
print(f"Screened internal field = {field * 10:.1f} MV/cm")
print(f"Energy rise per cell = {rise:.3f} eV")
print(f"Critical length = {t_crit:.3f} nm")
print(f"Critical thickness = {N_crit:.2f} cells")
print(f"First conducting film = {first_cells} cells")
print(f"Critical thickness if c = a: {critical_cells(eps_r, Delta, a):.2f} cells")
for value in (20, 28):
    print(f"Critical thickness, permittivity {value}: "
          f"{critical_cells(value, Delta, c):.2f} cells")
for value in (2.9, 3.5):
    print(f"Critical thickness, threshold {value} eV: "
          f"{critical_cells(eps_r, value, c):.2f} cells")
for cells in (3, 4, 5, 6, 10, 20):
    n = simple_transfer(cells)
    print(f"Simple transfer, {cells} cells: {n:.4f} electrons/cell")
print(f"Full half-electron density = {0.5 * density_unit:.2e} cm^-2")
print(f"Simple density, {first_cells} cells = "
      f"{simple_transfer(first_cells) * density_unit:.2e} cm^-2")
print(f"In-plane electron mass = {mass_e:.1f} electron masses")
print(f"Surface hole mass = {mass_h:.1f} electron masses")
print(f"With band filling, 0 K, {first_cells} cells: "
      f"{n_filled:.4f} electrons/cell")
print(f"With band filling, {temperature:.0f} K, {first_cells} cells: "
      f"{n_300:.4f} electrons/cell")
print(f"That 300 K density = {n_300 * density_unit:.2e} cm^-2")
print(f"Energy gap left at {first_cells - 1} cells = "
      f"{Delta - (first_cells - 1) * rise:.3f} eV")
print(f"Thermal density, {first_cells - 1} cells, 300 K = "
      f"{n_below * density_unit:.1e} cm^-2")
print(f"SrTiO3 relative permittivity = {eps_sto:.0f}")
print(f"SrTiO3 mass along the normal = {mass_z:.0f} electron masses")
print(f"Field in SrTiO3 at the interface = {well_field * 10:.3f} MV/cm")
print(f"Triangular-well level = {well_level:.3f} eV")
print(f"LaAlO3 band gap = {gap_film:.1f} eV")
print(f"Tunnelling mass = {mass_tunnel:.1f} electron masses")
print(f"WKB exponent at critical length = {exponent:.2f}")
print(f"Tunnelling probability per attempt = {transmission:.1e}")
print(f"Attempt rate = {attempt_rate:.0e} per s")
print(f"Tunnelling time = {tunnel_time:.1e} s")
print(f"Rough oxide breakdown field = {breakdown:.0f} MV/cm")
print(f"Internal field / breakdown field = {field * 10 / breakdown:.1f}")
print(f"Break-even oxygen-vacancy cost = {2 * Delta:.1f} eV")
print(f"Onset for a chosen vacancy cost of {vacancy_cost:.1f} eV = "
      f"{vacancy_onset:.2f} cells")
print("finished without a failed check")
```

Output:

```
In-plane lattice constant a = 0.3905 nm
Film cell height c = 0.375 nm
Film relative permittivity = 24
Threshold Delta = 3.2 eV
Built-in polarization P0 = 52.5 uC/cm2
Point-ion step, 4 cells, unscreened = 88.99 V
Plate formula for that step = 89.00 V
Step after half-electron transfer = 0.000 V
Screened internal field = 24.7 MV/cm
Energy rise per cell = 0.927 eV
Critical length = 1.294 nm
Critical thickness = 3.45 cells
First conducting film = 4 cells
Critical thickness if c = a: 3.31 cells
Critical thickness, permittivity 20: 2.88 cells
Critical thickness, permittivity 28: 4.03 cells
Critical thickness, threshold 2.9 eV: 3.13 cells
Critical thickness, threshold 3.5 eV: 3.78 cells
Simple transfer, 3 cells: 0.0000 electrons/cell
Simple transfer, 4 cells: 0.0685 electrons/cell
Simple transfer, 5 cells: 0.1548 electrons/cell
Simple transfer, 6 cells: 0.2124 electrons/cell
Simple transfer, 10 cells: 0.3274 electrons/cell
Simple transfer, 20 cells: 0.4137 electrons/cell
Full half-electron density = 3.28e+14 cm^-2
Simple density, 4 cells = 4.49e+13 cm^-2
In-plane electron mass = 0.7 electron masses
Surface hole mass = 1.0 electron masses
With band filling, 0 K, 4 cells: 0.0453 electrons/cell
With band filling, 300 K, 4 cells: 0.0455 electrons/cell
That 300 K density = 2.98e+13 cm^-2
Energy gap left at 3 cells = 0.419 eV
Thermal density, 3 cells, 300 K = 2.7e+09 cm^-2
SrTiO3 relative permittivity = 300
SrTiO3 mass along the normal = 7 electron masses
Field in SrTiO3 at the interface = 0.180 MV/cm
Triangular-well level = 0.028 eV
LaAlO3 band gap = 5.6 eV
Tunnelling mass = 0.4 electron masses
WKB exponent at critical length = 8.06
Tunnelling probability per attempt = 3.2e-04
Attempt rate = 1e+13 per s
Tunnelling time = 3.2e-10 s
Rough oxide breakdown field = 10 MV/cm
Internal field / breakdown field = 2.5
Break-even oxygen-vacancy cost = 6.4 eV
Onset for a chosen vacancy cost of 5.0 eV = 2.70 cells
finished without a failed check
```
